# Depinning field of a rigid wall in a tapered or notched track

**Problem.** A perpendicularly magnetised track of varying width holds one domain wall at its narrowest point. Find the static field that releases the wall, first for a general outline and then for a triangular notch with a rounded tip. Evaluate the result for a model Co/Ni track.

## 1. Premises and conventions

SI units are used. The track runs along $x$, has uniform thickness $t$ along $z$, and occupies $|y|\le w(x)/2$. The width $w(x)$ is positive, bounded and continuous, and takes its smallest value $w_0$ at the neck $x=0$. Its slope is bounded, and is continuous except at isolated corners, which are treated as stated in P3. A prime denotes the derivative of a function with respect to its argument.

The magnetisation is $M_s\mathbf m$, with

$$\mathbf m=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta).$$

The domain on the left points up ($\theta\to0$ as $x\to-\infty$) and the domain on the right points down ($\theta\to\pi$ as $x\to+\infty$). A uniform field $H$ is applied along $z$ and is counted positive along $+z$.

**P1. Energy.** For a magnetisation that varies along $x$, the energy per unit volume is

$$e=A\,|\partial_x\mathbf m|^2+K\sin^2\theta+D\,(m_z\partial_xm_x-m_x\partial_xm_z)-\mu_0M_sH\,m_z. \tag{1}$$

Here $A>0$ is the exchange stiffness and $D\ge0$ is the interfacial Dzyaloshinskii–Moriya (chiral exchange) constant. The effective anisotropy constant $K>0$ includes the local shape anisotropy of the film, and the model contains no other magnetostatic term. The constants are the same everywhere in the track and satisfy $\pi D<4\sqrt{AK}$.

**P2. Rigid straight wall.** The wall is perpendicular to the $x$ axis, and $\mathbf m$ is uniform over each cross-section. The angle $\varphi$ is constant through the wall. The wall keeps the profile that it has in a uniform track at zero field, so its position $q$ is its single degree of freedom.

**P3. Slowly varying width.** The wall thickness parameter $\Delta$, found in Section 2, is small compared with the lengths over which $w$ and $w'$ change. Any corner is rounded over a length large compared with $\Delta$, across which the slope passes monotonically between its two one-sided values. The depinning field is calculated in the limit $\Delta\to0$ at fixed wall energy and fixed rounded outline. The rounding length of a corner is sent to zero only afterwards, so both one-sided slopes are counted there.

**P4. Static release.** The field is raised slowly from zero. There is no thermal agitation and no inertia: the wall moves in the direction of the force on it and stops where that force vanishes or reverses.

## 2. Profile and energy of the wall

For constant $\varphi$ we have $|\partial_x\mathbf m|^2=\theta'^2$ and

$$m_z\partial_xm_x-m_x\partial_xm_z=(\cos^2\theta+\sin^2\theta)\,\theta'\cos\varphi=\theta'\cos\varphi .$$

In a uniform track at $H=0$, the energy per unit wall area is therefore

$$\sigma=\int_{-\infty}^{\infty}\left(A\theta'^2+K\sin^2\theta+D\,\theta'\cos\varphi\right)dx .$$

Complete the square in the first two terms:

$$A\theta'^2+K\sin^2\theta=\left(\sqrt A\,\theta'-\sqrt K\sin\theta\right)^2+2\sqrt{AK}\,\theta'\sin\theta .$$

The terms linear in $\theta'$ can be integrated over $\theta$ from $0$ to $\pi$, whatever the profile. This gives

$$\sigma=\int_{-\infty}^{\infty}\left(\sqrt A\,\theta'-\sqrt K\sin\theta\right)^2dx+4\sqrt{AK}+\pi D\cos\varphi .$$

The integral is non-negative, and the last term is smallest for $\cos\varphi=-1$. For $D>0$ this selects a Néel wall of definite chirality. The minimum is reached when the square vanishes, that is, when $\theta'=\sin\theta/\Delta$ with $\Delta=\sqrt{A/K}$. Separation of variables gives $\ln\tan(\theta/2)=(x-q)/\Delta$, where the integration constant $q$ is the centre of the wall. With $u=(x-q)/\Delta$,

$$\theta=2\arctan e^{u},\qquad \sin\theta=\operatorname{sech}u,\qquad m_z=-\tanh u . \tag{2}$$

The wall energy per unit area is

$$\sigma=\sigma_0-\pi D,\qquad \sigma_0=4\sqrt{AK}, \tag{3}$$

and it is positive by P1.

## 3. Force on the wall in a track of varying width

### Wall energy

On the profile (2), the exchange and anisotropy densities each equal $K\operatorname{sech}^2u$, where $K=\sigma_0/(4\Delta)$ by (3), and the chiral density is $-(D/\Delta)\operatorname{sech}u$. By P2 these densities are uniform over the cross-section, whose area is $t\,w(x)$. Hence

$$E_w(q)=t\int_{-\infty}^{\infty}w(x)\left[\frac{\sigma_0}{2\Delta}\operatorname{sech}^2u-\frac D\Delta\operatorname{sech}u\right]dx .$$

Since $\int\operatorname{sech}^2u\,du=2$ and $\int\operatorname{sech}u\,du=\pi$ over the real line, we can define two normalised averages of the width across the wall:

$$w_a(q)=\frac12\int_{-\infty}^{\infty}w(q+\Delta u)\operatorname{sech}^2u\,du,\qquad w_b(q)=\frac1\pi\int_{-\infty}^{\infty}w(q+\Delta u)\operatorname{sech}u\,du . \tag{4}$$

Substituting $x=q+\Delta u$, we obtain

$$E_w(q)=t\left[\sigma_0\,w_a(q)-\pi D\,w_b(q)\right]. \tag{5}$$

### Zeeman energy

Measure the Zeeman energy from the state with the wall at $q=0$, so that it is finite in an infinitely long track:

$$E_Z(q)=-\mu_0M_sHt\int_{-\infty}^{\infty}w(x)\left[\tanh\frac x\Delta-\tanh\frac{x-q}\Delta\right]dx .$$

The derivative of the bracket with respect to $q$ is $\operatorname{sech}^2u/\Delta$. Therefore

$$E_Z'(q)=-\mu_0M_sHt\int_{-\infty}^{\infty}w(q+\Delta u)\operatorname{sech}^2u\,du=-2\mu_0M_sHt\,w_a(q). \tag{6}$$

The factor 2 expresses the change of $m_z$ from $-1$ to $+1$ in the volume swept by the wall. The sign shows that a positive field pushes the wall towards $+x$, enlarging the up domain.

### Total force

The force along $+x$ is $F=-(E_w'+E_Z')$. From (5) and (6),

$$F(q)=2\mu_0M_st\,w_a(q)\left[H-H_\Delta(q)\right],\qquad H_\Delta(q)=\frac{\sigma_0\,w_a'(q)-\pi D\,w_b'(q)}{2\mu_0M_s\,w_a(q)} . \tag{7}$$

Equation (7) rests on P1 and P2 and holds for any $\Delta$.

## 4. The limit of slowly varying width

Where the outline is smooth, expand

$$w(q+\Delta u)=w(q)+\Delta u\,w'(q)+\tfrac12\Delta^2u^2\,w''(q)+\dots$$

Both weights in (4) are even in $u$, so the linear term drops out. Their second moments are

$$\frac12\int_{-\infty}^{\infty}u^2\operatorname{sech}^2u\,du=\frac{\pi^2}{12},\qquad \frac1\pi\int_{-\infty}^{\infty}u^2\operatorname{sech}u\,du=\frac{\pi^2}{4},$$

and so

$$w_a=w+\frac{\pi^2}{24}\Delta^2w''+\dots,\qquad w_b=w+\frac{\pi^2}{8}\Delta^2w''+\dots$$

The limit $\Delta\to0$ itself does not require a second derivative. Because $w$ and $w'$ are bounded, the dominated convergence theorem applies to (4) and to its derivative with respect to $q$. Both averages tend to $w(q)$, and their derivatives tend to $w'(q)$ at every point where the slope is continuous. With the corners rounded as in P3, this is every point of the track.

Under P3, equations (5) and (6) thus give the total energy

$$E(q)=\sigma t\,w(q)-2\mu_0M_sHt\int_0^q w(x)\,dx . \tag{8}$$

The first term is the wall energy per unit area times the wall area. The second is the Zeeman energy of the reversed volume. The force becomes

$$F(q)=-\sigma t\,w'(q)+2\mu_0M_sHt\,w(q)=2\mu_0M_st\,w(q)\left[H-H_p(q)\right], \tag{9}$$

where we have defined the local pinning field

$$H_p(q)=\frac{\sigma}{2\mu_0M_s}\,\frac{w'(q)}{w(q)}=\frac{\sigma}{2\mu_0M_s}\,\frac{d\ln w}{dq} . \tag{10}$$

The prefactor $\sigma/(2\mu_0M_s)$ has the unit $\mathrm{J\,m^{-2}\,T^{-1}}=\mathrm A$, so $H_p$ is in A/m, as required.

## 5. Equilibrium, stability and release

### Equilibrium and stability

The factor in front of the bracket in (9) is positive, so the force has the sign of $H-H_p(q)$. At a point where the outline is smooth, the wall is in equilibrium if

$$H=H_p(q).$$

Differentiate $E'=-F$ once more:

$$E''(q)=2\mu_0M_st\left\{w'(q)\left[H_p(q)-H\right]+w(q)\,H_p'(q)\right\}.$$

At an equilibrium the first term vanishes, which leaves

$$E''(q)=2\mu_0M_st\,w(q)\,H_p'(q). \tag{11}$$

An equilibrium is therefore stable where $H_p$ rises with $q$ and unstable where it falls. At $H=0$ the energy (8) is $\sigma t\,w(q)$. Since $\sigma>0$, its minimum is at the neck, which is where the wall starts.

### Release towards positive x

Let $H>0$, and let $H_m$ be the largest value of $H_p(q)$ for $q>0$. There are two cases.

1. If $H<H_m$, there is an interval to the right of the neck on which $H_p>H$. On this interval the force points back towards the neck. By P4 the wall cannot cross it, so the wall remains pinned.
2. If $H>H_m$, then $H-H_p(q)>0$ for every $q>0$. The force points forward at every position, and by P4 the wall leaves the constriction.

The threshold between the two cases is the depinning field:

$$\boxed{\,H_{\rm dep}^{+}=\frac{\sigma}{2\mu_0M_s}\,\max_{x>0}\frac{d\ln w}{dx}\,} \tag{12}$$

### Release towards negative x

For $H<0$ the wall is pushed to the left. By (9) it keeps moving if $H<H_p(q)$ for every $q<0$. The magnitude of the field required is

$$H_{\rm dep}^{-}=\frac{\sigma}{2\mu_0M_s}\,\max_{x<0}\left(-\frac{d\ln w}{dx}\right). \tag{13}$$

Equations (12) and (13) combine into one statement. Under P1–P4, with any corners rounded over a length large compared with $\Delta$, the depinning field is $\sigma/(2\mu_0M_s)$ times the largest value of $|d\ln w/dx|$ on the part of the track that lies **ahead of the neck and widens in the direction in which the wall is driven**.

### Consequences

- A stretch that narrows in the direction of motion does not pin. There the two terms of (9) both point forward.
- The thickness $t$ cancels, because the restoring force and the driving force are both proportional to it. At fixed $\sigma$ and $M_s$ the depinning field is independent of $t$.
- If the maxima in (12) and (13) differ, then $H_{\rm dep}^{+}\ne H_{\rm dep}^{-}$. A field whose magnitude lies between the two values releases the wall in one direction and leaves it pinned in the other.
- At a smooth maximum of $H_p$, the condition $H_p'=0$ reads $w\,w''=w'^2$. Since $w'\ne0$ there, $w''$ is positive and the slope is still increasing. Such a release point is not the steepest point of the outline.

## 6. Tapered tracks

**Linear taper.** Let each edge open at an angle $\alpha$ to the track axis, and write $s=\tan\alpha$. Then $w=w_0+2sx$ from $x=0$ to the end of the taper, beyond which the width is constant. The corners at both ends are treated as in P3. On the taper,

$$\frac{d\ln w}{dx}=\frac{2s}{w_0+2sx}.$$

This decreases with $x$, so its largest value is at the neck, and (12) gives

$$H_{\rm dep}^{\rm lin}=\frac{\sigma s}{\mu_0M_s\,w_0}. \tag{14}$$

The restoring force $\sigma t\,w'$ is constant along the taper, while the driving force grows with $w$. A field that moves the wall off the neck therefore carries it through the whole taper.

**Exponential taper.** If $w=w_0e^{x/\lambda}$ on the taper, then $d\ln w/dx=1/\lambda$. The pinning field has the same value, $\sigma/(2\mu_0M_s\lambda)$, at every point of the taper, and this value is the depinning field.

## 7. Triangular notch with a rounded tip

### Outline

Two identical notches face each other across a track of full width $W$. Their straight flanks have slope $s=\tan\alpha$ relative to the track axis. Each tip is rounded by a parabola whose radius of curvature at the vertex is $R$, so near the neck the edges are

$$y=\pm\left(\frac{w_0}{2}+\frac{x^2}{2R}\right).$$

The parabola joins the flank where its slope $x/R$ equals $s$. This fixes the junction at $x_t=Rs$, where the width is $w_0+Rs^2$. We require $W>w_0+Rs^2$, so that straight flanks exist. Continuity of $w$ then gives

$$w(x)=\begin{cases}w_0+x^2/R, & |x|\le x_t,\\ w_0-Rs^2+2s|x|, & x_t\le|x|\le x_e,\\ W, & |x|\ge x_e,\end{cases} \tag{15}$$

where the flank meets the straight edge of the track at

$$x_e=\frac{W-w_0+Rs^2}{2s}.$$

The corners at $\pm x_e$ are treated as in P3. For the rest of the outline, P3 requires $\Delta$ to be small compared with $x_t$, with $x_e-x_t$, and with the shortest value of $w/|w'|$. The outline is even in $x$, so $H_{\rm dep}^{+}=H_{\rm dep}^{-}\equiv H_{\rm dep}$, and it suffices to consider $x>0$.

### Logarithmic slope

From (15),

$$\frac{d\ln w}{dx}=\begin{cases}\dfrac{2x}{Rw_0+x^2}, & 0\le x\le x_t,\\ \dfrac{2s}{w_0-Rs^2+2sx}, & x_t\le x<x_e,\\ 0, & x>x_e.\end{cases} \tag{16}$$

This function is continuous at $x_t$. On the flank its derivative is $-(w'/w)^2$, which is negative, and beyond the flank the function is zero. The maximum therefore lies in $0\le x\le x_t$. On this interval,

$$\frac{d}{dx}\,\frac{2x}{Rw_0+x^2}=\frac{2\,(Rw_0-x^2)}{(Rw_0+x^2)^2},$$

which is positive below $x_*=\sqrt{Rw_0}$ and negative above it. The result depends on whether the parabola reaches $x_*$ before it joins the flank. The inequality $x_t\le x_*$ is equivalent to $Rs^2\le w_0$.

**Sharp tip, $Rs^2\le w_0$.** The logarithmic slope rises over the whole rounded part and falls on the flank. Its maximum is at the junction $x_t$ and equals $2s/(w_0+Rs^2)$.

**Blunt tip, $Rs^2\ge w_0$.** The maximum is at $x_*$, on the rounded part, and equals $2x_*/(2Rw_0)=1/\sqrt{Rw_0}$.

Inserting these maxima in (12) gives

$$\boxed{\,H_{\rm dep}=\begin{cases}\dfrac{\sigma}{\mu_0M_s}\,\dfrac{s}{w_0+Rs^2}, & Rs^2\le w_0,\\ \dfrac{\sigma}{2\mu_0M_s}\,\dfrac{1}{\sqrt{Rw_0}}, & Rs^2\ge w_0.\end{cases}\,} \tag{17}$$

At $Rs^2=w_0$ both branches equal $\sigma s/(2\mu_0M_sw_0)$, so the result is continuous. For $R\to0$, taken after the limit of P3, the first branch reduces to the linear taper (14). At fixed neck width, rounding a sharp tip divides that value by $1+Rs^2/w_0$. For a blunt tip the flank angle drops out, because the wall is released before it reaches the flank. Neither branch contains $W$.

### Position of the wall below the threshold

For $0<H\le H_{\rm dep}$ define the length $\ell=\sigma/(2\mu_0M_sH)$. The equilibrium condition $H=H_p(q)$ becomes $w=\ell\,w'$. On the rounded part this is the quadratic equation

$$q^2-2\ell q+Rw_0=0 .$$

The product of its roots is $x_*^2$. The smaller root thus lies below $x_*$, where $H_p$ rises, and by (11) it is the stable position:

$$q_s=\ell-\sqrt{\ell^2-Rw_0}. \tag{18}$$

For a sharp tip, the same condition on the flank reads $w_0-Rs^2+2sq=2s\ell$. Its solution is

$$q_u=\ell-\frac{w_0-Rs^2}{2s}, \tag{19}$$

provided that this value lies between $x_t$ and $x_e$. There $H_p$ falls, so $q_u$ is unstable and marks the top of the energy barrier.

At $H=H_{\rm dep}$ the first branch of (17) gives $\ell=(w_0+Rs^2)/(2s)$, and hence $\sqrt{\ell^2-Rw_0}=(w_0-Rs^2)/(2s)$. Equations (18) and (19) then give $q_s=q_u=Rs=x_t$. The energy minimum and the top of the barrier merge at the junction, which confirms that the barrier disappears at the field (17).

## 8. Numerical illustration: a notched model Co/Ni track

The perpendicularly magnetised Co/Ni multilayer is represented by a uniform film obeying P1. Its four material parameters are assumed round values, so the results below are those of the model.

| Assumed parameter | Value |
|---|---|
| Exchange stiffness $A$ | 10 pJ/m |
| Effective anisotropy $K$ | 0.400 MJ/m³ |
| Chiral exchange constant $D$ | 0.500 mJ/m² |
| Saturation magnetisation $M_s$ | 600 kA/m |

The track has full width $W$ = 200 nm and neck width $w_0$ = 100 nm. The tip radius is $R$ = 200 nm and the flank slope is $s$ = 0.25, which corresponds to $\alpha$ = 14.0°.

**Wall.** The thickness parameter is $\Delta=\sqrt{A/K}$ = 5 nm. Equation (3) gives $\sigma_0$ = 8 mJ/m² and $\sigma$ = 6.43 mJ/m². The wall energy is positive, as P1 requires.

**Outline.** The rounded part ends at $x_t$ = 50 nm, where the width is 112.5 nm. The flank ends at $x_e$ = 225 nm. Of $x_t$, $x_e-x_t$ and the smallest value of $w/|w'|$, the shortest is $x_t$, and $\Delta/x_t$ = 0.10.

**Branch.** The ratio $Rs^2/w_0$ = 0.125 is less than 1, so the tip is sharp and the first branch of (17) applies. The largest logarithmic slope, reached at $x_t$, is the reciprocal of 225 nm.

**Depinning field.** Equation (17) gives

$$\mu_0H_{\rm dep}=\frac{\sigma s}{M_s\,(w_0+Rs^2)},$$

which is 23.8 mT. A tip without rounding, at the same neck width and flank slope, would give 26.8 mT by (14).

**Below the threshold.** At $H/H_{\rm dep}$ = 0.8, the length $\ell$ is 281 nm. By (18) the wall rests at $q_s$ = 38.1 nm, on the rounded part. By (19) the top of the barrier is at $q_u$ = 106 nm, on the flank.

**Effect of the finite wall thickness.** The table compares the pinning field (10) with the field $H_\Delta$ of (7). The latter is obtained by numerical integration of (4) and its derivative over the outline (15), without taking the limit of P3.

| Position | $q$ (nm) | $\mu_0H_p$ (mT) | $\mu_0H_\Delta$ (mT) |
|---|---|---|---|
| $x_t/2$ | 25.0 | 12.99 | 12.98 |
| $x_t$ | 50.0 | 23.81 | 23.11 |
| $x_t+\Delta/2$ | 52.5 | 23.55 | 23.30 |
| $x_t+\Delta$ | 55.0 | 23.29 | 23.24 |
| $2x_t$ | 100.0 | 19.48 | 19.48 |

In the first and last rows the two fields differ by 0.08% and 7 × 10⁻⁵%, respectively. Near the junction, the average over the wall rounds off the cusp of $H_p$. The field $H_\Delta$ is larger at $x_t+\Delta/2$ than at $x_t$ and at $x_t+\Delta$, so it has a maximum between these two points. Its largest tabulated value lies 2.1% below the result of (17).

**Answer.** Under P1–P4, the wall in the model Co/Ni track is released at the junction of the rounded tip and the flank, 50 nm from the neck. The depinning field is $\mu_0H_{\rm dep}$ = **23.8 mT**, that is, $H_{\rm dep}$ = **18.9 kA/m**.